# Why a free band electron cannot absorb one infrared photon unaided: a numerical check

```python
# RESULT UNDER TEST: an electron in one parabolic band E = hbar^2 k^2 / (2 m)
# can absorb one photon without scattering only if
#     v cos(theta) = c/n - hbar q / (2 m),   q = n omega / c,
# so slow electrons cannot absorb infrared light without scattering.
# m: effective mass, n: refractive index, q: photon wavevector in the medium,
# v: initial electron speed, theta: angle between velocity and light.
# Material inputs are rough round values in the regime of n-type GaN.
import numpy as np
from scipy.constants import hbar, c, e, k as kB, m_e, epsilon_0, pi
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- inputs (SI inside the program) ----------
mass_ratio = 0.2
m = mass_ratio * m_e
n = 2.3
gap = 3.4 * e
wavelength = 4000e-9
density = 1e24
mobility = 300e-4
T = 300.0
T_hot = 500.0
lattice_period = 0.5e-9
field = 0.002e8
breakdown_field = 3e8
E_LO, E_TO = 0.092 * e, 0.069 * e
light_axis_factor = 0.9

omega = 2 * pi * c / wavelength
photon = hbar * omega
q = n * omega / c


def band(kx, ky=0.0):
    return hbar**2 * (kx**2 + ky**2) / (2 * m)


# ---------- absorption condition from the energy balance ----------
def required_parallel_speed(photon_energy, theta):
    qq = n * photon_energy / (hbar * c)

    def balance(x):
        kk = m * x * (c / n) / hbar
        kx, ky = kk * np.cos(theta), kk * np.sin(theta)
        return (band(kx + qq, ky) - band(kx, ky)) / photon_energy - 1

    return brentq(balance, 0.0, 5.0) * (c / n) * np.cos(theta)


for energy in (photon, 5e3 * e, 20e3 * e):
    for theta in (0.0, 0.7, 1.1):
        formula = c / n - n * energy / (2 * m * c)
        found = required_parallel_speed(energy, theta)
        assert abs(found / formula - 1) < 1e-8
v_required = required_parallel_speed(photon, 0.0)

# photon energy that an electron at rest could absorb;
# the root is sought in units of m c^2 / n^2, so that it is of order one
rest_energy_scale = m * c**2 / n**2


def rest_balance(s):
    energy = s * rest_energy_scale
    return band(n * energy / (hbar * c)) / energy - 1


rest_photon = brentq(rest_balance, 0.1, 10.0) * rest_energy_scale
assert abs(rest_photon / (2 * rest_energy_scale) - 1) < 1e-10

# ---------- slow electrons: scan of speed and direction ----------
v_limit = np.sqrt(gap / (2 * m))
speeds = np.linspace(0, v_limit, 201)[:, None]
cosines = np.linspace(-1, 1, 201)[None, :]
kx = m * speeds * cosines / hbar
ky = m * speeds * np.sqrt(1 - cosines**2) / hbar
gain_fraction = (band(kx + q, ky) - band(kx, ky)) / photon
largest_fraction = gain_fraction.max()
assert largest_fraction < 1
assert abs(largest_fraction / (n * (v_limit + hbar * q / (2 * m)) / c) - 1) < 1e-7

v_rms = np.sqrt(3 * kB * T / m)
k_i = m * v_rms / hbar
gain = band(k_i + q) - band(k_i)
recoil = band(q)
mismatch = photon - gain
assert abs(gain / (hbar * q * v_rms + recoil) - 1) < 1e-8


# ---------- bands that are not parabolic ----------
def two_band(kk):
    return gap / 2 * (np.sqrt(1 + 4 * band(kk) / gap) - 1)


k_scan = np.geomspace(1e6, 1e12, 4000)
kane_speed = ((two_band(k_scan + q) - two_band(k_scan)) / (hbar * q)).max()
assert 0.9999 < kane_speed / v_limit < 1 + 1e-7


def periodic_band(kk):
    return hbar**2 / (m * lattice_period**2) * (1 - np.cos(kk * lattice_period))


zone_edge = pi / lattice_period
k_zone = np.linspace(-zone_edge, zone_edge, 20001)
reciprocal = 2 * zone_edge
periodic_gain = periodic_band(k_zone + q) - periodic_band(k_zone)
umklapp_gain = periodic_band(k_zone + q + reciprocal) - periodic_band(k_zone)
periodic_speed = periodic_gain.max() / (hbar * q)
periodic_limit = hbar / (m * lattice_period)
assert 0.9999 < periodic_speed / periodic_limit < 1 + 1e-7
assert np.max(np.abs(umklapp_gain - periodic_gain)) < 1e-8 * photon
assert periodic_gain.max() < photon and kane_speed < c / n

# ---------- bare relativistic electron, units of rest energy and c ----------
w = 0.01
p = np.geomspace(1e-3, 1e3, 2000)
for cosine in (-1.0, 0.0, 0.5, 1.0):
    final = np.sqrt(1 + p**2 + 2 * p * w * cosine + w**2)
    assert np.all(np.sqrt(1 + p**2) + w - final > 0)


def medium_balance(beta):
    gamma = 1 / np.sqrt(1 - beta**2)
    return gamma + w - np.sqrt(1 + (gamma * beta + n * w)**2)


beta_root = brentq(medium_balance, 0.01, 0.9)
gamma_root = 1 / np.sqrt(1 - beta_root**2)
beta_formula = (1 - (n**2 - 1) * w / (2 * gamma_root)) / n
assert abs(beta_root - beta_formula) < 1e-10
bare_kinetic = (1 / np.sqrt(1 - 1 / n**2) - 1) * m_e * c**2

# ---------- Schroedinger equation in a travelling wave ----------
# Units hbar = m = q = 1; the wave has phase speed 5 and coupling g.
# k0 is the wavevector component along the wave. Orbital coupling to a transverse
# light wave also needs motion across it, which shifts all the energies equally.
g = 0.02
phase_speed = 5.0


def peak_transfer(k0):
    ladder = np.arange(-4, 6)
    energies = (k0 + ladder)**2 / 2

    def rhs(t, amp):
        up = g * np.exp(-1j * phase_speed * t)
        out = energies * amp
        out[1:] += up * amp[:-1]
        out[:-1] += np.conj(up) * amp[1:]
        return -1j * out

    start = (ladder == 0).astype(complex)
    times = np.linspace(0, 80, 8001)
    sol = solve_ivp(rhs, (0, 80), start, method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    assert np.max(np.abs(np.sum(np.abs(sol.y)**2, axis=0) - 1)) < 1e-4
    return np.max(np.abs(sol.y[5])**2)


slow_transfer = peak_transfer(0.0)
matched_transfer = peak_transfer(phase_speed - 0.5)
delta = phase_speed - 0.5
assert abs(slow_transfer / (4 * g**2 / (delta**2 + 4 * g**2)) - 1) < 0.01
assert matched_transfer > 0.99

# ---------- momentum that an elastic scatterer must supply ----------
k_f = np.sqrt(k_i**2 + 2 * m * omega / hbar)
missing_k = k_f - k_i
transfers = []
for angle in np.linspace(0, pi, 181):
    transfers.append(brentq(
        lambda d: (band(k_i + d * np.cos(angle), d * np.sin(angle))
                   - band(k_i)) / photon - 1, 0, 10 * k_f))
assert abs(min(transfers) / missing_k - 1) < 1e-9


# ---------- classical absorption with and without drag ----------
def mean_power(drag):
    def rhs(t, y):
        return [np.cos(t) - drag * y[0], np.cos(t) * y[0]]

    sol = solve_ivp(rhs, (0, 30 * pi), [0.0, 0.0], method="DOP853",
                    t_eval=[20 * pi, 30 * pi], rtol=1e-10, atol=1e-12)
    return (sol.y[1, 1] - sol.y[1, 0]) / (10 * pi)


for x in (1.0, 3.0):
    assert abs(mean_power(1 / x) / (x / (2 * (1 + x**2))) - 1) < 1e-6
assert abs(mean_power(0.0)) < 1e-7
tau = m * mobility / e
absorption = density * e**2 * tau / (
    m * (1 + (omega * tau)**2) * n * epsilon_0 * c)


# ---------- size of neglected effects ----------
def fermi_integral(order, eta):
    return quad(lambda x: x**order / (np.exp(x - eta) + 1), 0, 60,
                epsabs=0, epsrel=1e-9, limit=200)[0]


assert abs(fermi_integral(1.5, -12) / fermi_integral(0.5, -12) - 1.5) < 1e-4
state_scale = (2 * m * kB * T / hbar**2)**1.5 / (2 * pi**2)
eta = brentq(lambda x: state_scale * fermi_integral(0.5, x) / density - 1, -10, 10)
mean_energy = kB * T * fermi_integral(1.5, eta) / fermi_integral(0.5, eta)
v_degenerate = np.sqrt(2 * mean_energy / m)
v_hot = np.sqrt(3 * kB * T_hot / m)

E_i = 1.5 * kB * T
k_two_i = brentq(lambda x: two_band(x) / E_i - 1, 1e6, 1e11)
k_two_f = brentq(lambda x: two_band(x) / (E_i + photon) - 1, 1e6, 1e11)
missing_two_band = k_two_f - k_two_i

plasma = hbar * np.sqrt(density * e**2 / (epsilon_0 * n**2 * m))
n_corrected = n * np.sqrt((photon**2 - E_LO**2) / (photon**2 - E_TO**2)
                          - (plasma / photon)**2)
field_k = e * field * (wavelength / c) / hbar
tunnel_length = gap / (e * field)
broadening = hbar / tau
assert max(v_hot, v_degenerate, v_limit) < 0.05 * c / n_corrected
assert field_k < 0.05 * missing_k and broadening < 0.2 * mismatch

# ---------- printed numbers ----------
print("INPUTS (rough, regime of n-type GaN)")
show("effective mass", mass_ratio, "m_e")
show("refractive index", n, "")
show("band gap", gap / e, "eV")
show("vacuum wavelength", wavelength * 1e9, "nm")
show("electron density", density * 1e-6, "cm^-3")
show("mobility", mobility * 1e4, "cm^2/Vs")
show("temperature", T, "K")
show("lattice period", lattice_period * 1e9, "nm")
show("bias field", field * 1e-8, "MV/cm")
show("breakdown field", breakdown_field * 1e-8, "MV/cm")
show("LO phonon energy", E_LO / e, "eV")
show("TO phonon energy", E_TO / e, "eV")
print("CONSERVATION LAWS")
show("photon energy", photon / e, "eV")
show("photon wavevector in medium", q * 1e-9, "nm^-1")
show("light speed in medium c/n", c / n * 100, "cm/s")
show("recoil term hbar q/2m", hbar * q / (2 * m) * 100, "cm/s")
show("required electron speed", v_required * 100, "cm/s")
show("thermal rms speed", v_rms * 100, "cm/s")
show("required/thermal speed", v_required / v_rms, "")
show("parabolic energy at required speed", 0.5 * m * v_required**2 / e, "eV")
show("parabolic k at required speed", m * v_required / hbar * 1e-9, "nm^-1")
show("zone edge pi/a", zone_edge * 1e-9, "nm^-1")
show("photon energy needed by electron at rest", rest_photon / e, "eV")
show("energy gain allowed by photon momentum", gain / e * 1e3, "meV")
show("recoil part of that gain", recoil / e * 1e3, "meV")
show("energy mismatch", mismatch / e * 1e3, "meV")
show("bare-electron kinetic energy at c/n", bare_kinetic / e, "eV")
print("WAVE TEST (dimensionless) AND SCATTERING")
show("peak transfer, no initial motion along wave", slow_transfer, "")
show("peak transfer, matched electron", matched_transfer, "", ".5f")
show("initial thermal wavevector", k_i * 1e-9, "nm^-1")
show("final wavevector", k_f * 1e-9, "nm^-1")
show("least wavevector transfer, elastic scattering", missing_k * 1e-9, "nm^-1")
show("least elastic transfer/photon wavevector", missing_k / q, "")
show("scattering time", tau * 1e15, "fs")
show("classical absorption coefficient", absorption * 0.01, "cm^-1")
print("NEGLECTED EFFECTS")
show("two-band limiting speed", v_limit * 100, "cm/s")
show("largest gain/photon energy at that speed", largest_fraction, "")
show("cosine-band limiting speed", periodic_speed * 100, "cm/s")
show("least elastic transfer, two-band law", missing_two_band * 1e-9, "nm^-1")
show("speed rise for 10% lighter mass", (light_axis_factor**-0.5 - 1) * 100, "%")
show("rms speed with degeneracy", v_degenerate * 100, "cm/s")
show(f"rms speed at {T_hot:.0f} K", v_hot * 100, "cm/s")
show("index with phonons and carriers", n_corrected, "")
show("thermal-electron broadening hbar/tau from mobility", broadening / e * 1e3, "meV")
show("wavevector from bias in one cycle", field_k * 1e-9, "nm^-1")
show("bias/breakdown field", field / breakdown_field, "")
show("interband tunnelling length", tunnel_length * 1e9, "nm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough, regime of n-type GaN)
effective mass: 0.2 m_e
refractive index: 2.3
band gap: 3.4 eV
vacuum wavelength: 4000 nm
electron density: 1e+18 cm^-3
mobility: 300 cm^2/Vs
temperature: 300 K
lattice period: 0.5 nm
bias field: 0.002 MV/cm
breakdown field: 3 MV/cm
LO phonon energy: 0.092 eV
TO phonon energy: 0.069 eV
CONSERVATION LAWS
photon energy: 0.31 eV
photon wavevector in medium: 0.003613 nm^-1
light speed in medium c/n: 1.303e+10 cm/s
recoil term hbar q/2m: 1.046e+05 cm/s
required electron speed: 1.303e+10 cm/s
thermal rms speed: 2.612e+07 cm/s
required/thermal speed: 499.1
parabolic energy at required speed: 9660 eV
parabolic k at required speed: 225.2 nm^-1
zone edge pi/a: 6.283 nm^-1
photon energy needed by electron at rest: 3.864e+04 eV
energy gain allowed by photon momentum: 0.6235 meV
recoil part of that gain: 0.002486 meV
energy mismatch: 309.3 meV
bare-electron kinetic energy at c/n: 5.644e+04 eV
WAVE TEST (dimensionless) AND SCATTERING
peak transfer, no initial motion along wave: 7.901e-05
peak transfer, matched electron: 0.99920
initial thermal wavevector: 0.4512 nm^-1
final wavevector: 1.353 nm^-1
least wavevector transfer, elastic scattering: 0.9018 nm^-1
least elastic transfer/photon wavevector: 249.6
scattering time: 34.11 fs
classical absorption coefficient: 30.39 cm^-1
NEGLECTED EFFECTS
two-band limiting speed: 1.223e+08 cm/s
largest gain/photon energy at that speed: 0.009389
cosine-band limiting speed: 1.158e+08 cm/s
least elastic transfer, two-band law: 0.967 nm^-1
speed rise for 10% lighter mass: 5.409 %
rms speed with degeneracy: 2.712e+07 cm/s
rms speed at 500 K: 3.372e+07 cm/s
index with phonons and carriers: 2.237
thermal-electron broadening hbar/tau from mobility: 19.29 meV
wavevector from bias in one cycle: 0.004054 nm^-1
bias/breakdown field: 0.0006667
interband tunnelling length: 1.7e+04 nm
ALL CHECKS PASSED
```
